\section*{Uniqueness of the Neutral Fermi Level with Multivalent Defects}

\section{The physical question}

A heavily doped semiconductor layer under a metal contact is annealed to put its dopants on electrically active sites. Donors release electrons and raise the Fermi level. A higher Fermi level makes negatively charged defects cheaper, and a vacancy that takes up three electrons responds three times as strongly in the exponent as a single acceptor. The Fermi level is found by requiring that all charges sum to zero, an equation containing several competing exponentials. If it had two solutions, the same temperature and the same atomic reservoirs would allow two different levels of activation. For independent defects and carriers the results below exclude this, and the proof shows which quantities must be held fixed.

The algebra uses atomic units, so the elementary charge is one; $k$ is Boltzmann's constant. Numbers are in eV, nm and cm$^{-3}$.

\section{Assumptions and theorem}

Consider a finite crystal at temperature $T>0$ that exchanges electrons and atoms with reservoirs. Let $N_e$ be the number of electrons and $N_i$ the number of nuclei of species $i$, with nuclear charge $Z_i$. The total charge is
\begin{equation}
Q=\sum_i Z_iN_i-N_e .
\end{equation}
The Hamiltonian $H$ may contain any interactions, but it conserves $N_e$ and every $N_i$ and does not depend on the Fermi level $\mu$. The partition function and its first two derivatives are assumed to converge.

If $\nu_i$ is the chemical potential of a bare nucleus, adding a neutral atom means adding one nucleus and $Z_i$ electrons. The chemical potential of the neutral atom is therefore $\mu_i=\nu_i+Z_i\mu$. These $\mu_i$ are the atomic chemical potentials held fixed. The grand-canonical exponent contains
\begin{align}
H-\mu N_e-\sum_i\nu_iN_i
&=H-\mu N_e-\sum_i(\mu_i-Z_i\mu)N_i \nonumber\\
&=H-\sum_i\mu_iN_i+\mu\Big(\sum_iZ_iN_i-N_e\Big)\nonumber\\
&=A+\mu Q,\qquad A=H-\sum_i\mu_iN_i .
\label{eq:exponent}
\end{align}
At fixed $\mu_i$ the operator $A$ is independent of $\mu$, and the Fermi level multiplies the charge alone.

\textbf{Theorem.} At fixed $T$ and $\mu_i$,
\begin{equation}
\frac{\partial\langle Q\rangle}{\partial\mu}=-\frac{\langle Q^2\rangle-\langle Q\rangle^2}{kT}\le 0 .
\label{eq:theorem}
\end{equation}
Unless $Q$ has the same value in every state, the inequality is strict and $\langle Q\rangle=0$ has at most one solution. If $\langle Q\rangle$ takes both signs, it has one.

\emph{Proof.} Since $A$ and $Q$ commute, they have common eigenstates $r$ with eigenvalues $A_r$ and $Q_r$. Then
\begin{equation}
\Xi=\sum_r e^{-(A_r+\mu Q_r)/kT},\qquad
\frac{\partial\ln\Xi}{\partial\mu}
=\frac{1}{\Xi}\sum_r\Big(-\frac{Q_r}{kT}\Big)e^{-(A_r+\mu Q_r)/kT}
=-\frac{\langle Q\rangle}{kT}.
\label{eq:first}
\end{equation}
Differentiate $\langle Q\rangle=\Xi^{-1}\sum_rQ_re^{-(A_r+\mu Q_r)/kT}$ by the product rule. The exponential gives $-\langle Q^2\rangle/kT$. The prefactor gives $-\langle Q\rangle\,\partial\ln\Xi/\partial\mu=+\langle Q\rangle^2/kT$. Their sum is (\ref{eq:theorem}), and the numerator is the variance $\langle(Q-\langle Q\rangle)^2\rangle\ge0$.

Every state has positive weight when $T>0$, so the variance vanishes only if all $Q_r$ are equal. Otherwise, for $\mu_a<\mu_b$,
\begin{equation}
\langle Q\rangle_{\mu_a}-\langle Q\rangle_{\mu_b}
=\frac1{kT}\int_{\mu_a}^{\mu_b}\mathrm{Var}(Q)\,d\mu>0 .
\end{equation}
Two roots would make the left side zero, a contradiction. Existence follows from continuity when both signs occur. $\square$

By (\ref{eq:first}) and (\ref{eq:theorem}), $\partial^2\ln\Xi/\partial\mu^2=\mathrm{Var}(Q)/(kT)^2$. Thus $\ln\Xi$ is convex in $\mu$, and neutrality is its minimum.

\emph{Remark on Coulomb energy.} If $H$ contains the long-range Coulomb energy, $\mu$ is the electrochemical potential, and changing it mainly shifts the electrostatic potential of the whole crystal. For a crystal much larger than its screening length, $\mathrm{Var}(Q)$ is then about $kT$ times the capacitance and does not grow in proportion to the volume. The theorem still fixes one $\mu$ with zero mean total charge, but it does not by itself make the Fermi level measured from a band edge unique. The bulk statement rests on the independent-defect model of the next section.

\emph{Remark on zero temperature.} As $T\to0$, the state minimizing $A_r+\mu Q_r$ dominates, and $\langle Q\rangle$ becomes a descending staircase. If one step lies at $Q=0$, a whole interval of $\mu$ is neutral. For a finite crystal the theorem therefore guarantees a unique root only at $T>0$.

\section{Independent defects and carriers}

In a bulk calculation $\mu$ is measured from the valence edge, with the mean electrostatic potential held flat. Let each of $N$ equivalent lattice sites per volume be either perfect, with weight 1, or in a defect state $s$ of charge $q_s$. By (\ref{eq:exponent}) its formation free energy has the form $E_s+q_s\mu$, where $E_s$ contains the fixed atomic potentials, vibrational entropy and degeneracy.

\textbf{Lemma 1.} The site charge has slope $-N(\langle q^2\rangle-\langle q\rangle^2)/kT$.

\emph{Proof.} Put $w_s=e^{-(E_s+q_s\mu)/kT}$ and $z=1+\sum_sw_s$. Then $w_s'=-q_sw_s/kT$ and $z'=-\sum_sq_sw_s/kT$, so
\begin{align}
\frac{d}{d\mu}\frac{\sum_sq_sw_s}{z}
&=\frac{\sum_sq_sw_s'}{z}-\frac{z'\sum_sq_sw_s}{z^2}\nonumber\\
&=-\frac1{kT}\left[\frac{\sum_sq_s^2w_s}{z}-\Big(\frac{\sum_sq_sw_s}{z}\Big)^2\right].
\end{align}
Multiplication by $N$ gives the result. $\square$

With concentrations $c_s=Nw_s/z$, the bracket times $N$ is $\sum_sq_s^2c_s-(\sum_sq_sc_s)^2/N$. When few sites are defective the second term is negligible, and the slope is $-\sum_sq_s^2c_s/kT$. A triply charged vacancy counts three times in the charge but nine times in the slope.

\textbf{Lemma 2.} Free carriers contribute a strictly negative slope.

\emph{Proof.} Let $g_c$ and $g_v$ be the conduction and valence densities of states, and $f=[1+e^{(E-\mu)/kT}]^{-1}$. Then $\partial f/\partial\mu=f(1-f)/kT$. With $n=\int g_cf\,dE$ and $p=\int g_v(1-f)\,dE$,
\begin{equation}
\frac{d(p-n)}{d\mu}=-\frac1{kT}\int(g_c+g_v)f(1-f)\,dE<0 .\qquad\square
\end{equation}

Adding the independent parts gives the charge density $\rho$ and its variance per volume $S$:
\begin{equation}
\frac{d\rho}{d\mu}=-\frac{S}{kT},\qquad
S=\int(g_c+g_v)f(1-f)\,dE+\sum_{\rm sublattices}N\big(\langle q^2\rangle-\langle q\rangle^2\big).
\label{eq:S}
\end{equation}
The defect charge is bounded, because the number of sites is finite and each site carries at most a few charges. For parabolic bands without upper cutoff, $p$ grows without limit as $\mu\to-\infty$ and $n$ as $\mu\to+\infty$. Hence $\rho$ takes both signs, and this model has one root.

\emph{Negative-$U$ centres.} Some defects pass directly from $+$ to $-$ because the neutral state is never the cheapest. Lemma 1 makes no assumption about the order of levels, so uniqueness is unaffected. Take a centre that is certainly present, as for the frozen defects below. If $+$ and $-$ are equally likely and the neutral state is negligible, the variance is 1. For a single level between $+$ and 0 it is $1/4$ at the midpoint. The charge step is four times as steep, but still descends. For dilute defects exchanged with a reservoir, the contribution per defect is $\langle q^2\rangle$ instead, 1 and $1/2$ in these two cases.

\emph{Frozen defects.} After cooling, a defect family may keep its total concentration $M$ while its charge states still equilibrate. The perfect site then drops out of the normalization, $z=\sum_sw_s$. The algebra of Lemma 1 is unchanged and gives $-M(\langle q^2\rangle-\langle q\rangle^2)/kT$, with averages over the defect's own charge states. This may vanish for a defect locked in one state, but Lemma 2 keeps the total slope strict.

\section{Where uniqueness can fail}

\subsection{Fixing the nuclei instead of the atoms}

If the $\nu_i$ are fixed, $\mu$ multiplies $-N_e$ in the exponent. The same differentiation gives
\begin{equation}
\left.\frac{\partial\langle Q\rangle}{\partial\mu}\right|_{\nu}
=\frac{\langle QN_e\rangle-\langle Q\rangle\langle N_e\rangle}{kT},
\end{equation}
a covariance of no definite sign. Suppose a nucleus with $Z=4$ enters together with two bound electrons. Then $N_e=2N$ and $Q=2N$, and the slope is $4\,\mathrm{Var}(N)/kT>0$.

An interacting model shows the consequence. In arbitrary energy units, four spinless orbitals have energies 0, 0, 2, 2, neighbour hopping 0.3 and pair repulsion 0.2. One exchangeable nucleus with $Z=4$ costs energy 4 and attracts electrons in the first two orbitals by 3 each. With $kT=0.25$ and a fixed background charge $-1$, diagonalization for $-6\le\mu\le7$ gives two neutral points at $\nu=0$, but one when the neutral-atom potential is held at zero.

\subsection{Energies that depend on concentration}

Let a fraction $x$ of donor sites be occupied by singly charged donors whose formation energy is lowered by a mean-field attraction to $E+\mu-Jx$. Let the electrons be nondegenerate, with $y\,e^{\mu/kT}$ electrons per donor site. Occupation and neutrality require
\begin{equation}
\frac{x}{1-x}=e^{-(E+\mu-Jx)/kT},\qquad x=y\,e^{\mu/kT}.
\end{equation}
Multiplying the two equations eliminates $\mu$. With $j=J/kT$ and $K=y\,e^{-E/kT}$, the logarithm of the product is
\begin{equation}
G(x)=2\ln x-\ln(1-x)-jx=\ln K,\qquad
G'(x)=\frac2x+\frac1{1-x}-j .
\end{equation}
The sum $2/x+1/(1-x)$ is smallest where $2/x^2=1/(1-x)^2$, or $x=\sqrt2/(1+\sqrt2)$. There $2/x=2+\sqrt2$ and $1/(1-x)=1+\sqrt2$, so the minimum is $3+2\sqrt2=(1+\sqrt2)^2\approx5.83$. Below this value of $j$, $G$ is monotonic and the root is unique. Above it, $G$ rises, falls and rises again, and a range of $K$ gives three roots. Their Fermi levels differ, because $\mu=kT\ln(x/y)$. With $\ln K$ set to $G$ at the point just found, direct counting gives one root at $j=5$ and three at $j=7$.

This does not contradict the theorem. The mean-field weights contain an energy that shifts with the average they determine, so they are not those of a fixed $H$. If the attraction is put into $H$ for a finite crystal, (\ref{eq:theorem}) applies and the averaged charge descends. Its single root can, however, be an average over a dilute and a dense phase. If $H$ also penalizes net charge, as Coulomb energy does, each phase is nearly neutral. The two phases then correspond to the outer mean-field roots, with different Fermi levels relative to the band edge, while the middle root is unstable. A unique root of the average therefore does not exclude two levels of activation when defects attract strongly. Without such a penalty, separation into oppositely charged phases is possible already for $j>4$, so the single root at $j=5$ need not describe a homogeneous state.

\section{Two uses of the charge variance}

\emph{Doping response.} Raising the silicon potential $\mu_{\rm Si}$ changes $\langle Q\rangle$ at the rate $\mathrm{Cov}(Q,N_{\rm Si})/kT$, because $N_{\rm Si}$ enters the exponent with factor $+\mu_{\rm Si}/kT$. Keeping $\langle Q\rangle=0$ requires
\begin{equation}
0=\frac{\mathrm{Cov}(Q,N_{\rm Si})}{kT}\,d\mu_{\rm Si}-\frac{\mathrm{Var}(Q)}{kT}\,d\mu
\quad\Rightarrow\quad
\frac{d\mu}{d\mu_{\rm Si}}=\frac{\mathrm{Cov}(Q,N_{\rm Si})}{\mathrm{Var}(Q)} .
\label{eq:response}
\end{equation}
For dilute donors balanced by nondegenerate electrons alone, the covariance per volume is $n$ and the variance is $2n$. The response is $1/2$, so $n$ grows as the square root of the dopant activity.

\emph{Screening.} Near a metal the potential $\phi$ varies. While carriers and defects remain in local equilibrium, the local charge is $\rho(\mu+\phi)$, since a positive potential attracts electrons. Let $\varepsilon=\varepsilon_r/4\pi$ be the permittivity in atomic units. Poisson's equation, linearized about $\rho(\mu)=0$, is
\begin{equation}
\varepsilon\phi''=-\rho(\mu+\phi)\approx\frac{S}{kT}\phi,
\qquad \lambda^2=\frac{\varepsilon kT}{S}.
\label{eq:lambda}
\end{equation}
A positive variance thus also ensures that small potentials decay. As long as the defects stay in local equilibrium, neutrality describes the layer at depths of several $\lambda$ from the metal. Once they are frozen, a contact barrier of many $kT$ can deplete a wider region, whose width depends on the barrier height and the dopant density and is not given by $\lambda$.

\section{A gallium arsenide contact layer}

Take silicon-doped GaAs equilibrated at 1100 K, where $kT=0.09479$ eV. All material parameters are rough, rounded model values. The gap is 1.00 eV, $\varepsilon_r=12.9$, and each sublattice has $2.2\times10^{22}$ sites per cm$^3$. The $\Gamma$, L and X valleys lie at 0, 0.28 and 0.45 eV above the conduction edge, with density-of-states masses 0.067, 0.56 and 0.85 in units of the free-electron mass; the hole mass is 0.53 in the same units.

The energies $E_s$ at $\mu=0$, in eV, are $-0.05$ for the donor Si$_{\rm Ga}^+$ and 1.90 for the acceptor Si$_{\rm As}^-$. Gallium vacancies of charge $0,-1,-2,-3$ have 2.80, 2.95, 3.30 and 3.85. Arsenic antisites of charge $0,+1,+2$ have 1.30, 0.75 and 0.40.

The neutral Fermi level is $\mu=0.8886$ eV. For the triply charged vacancy this means
\begin{equation}
c=2.2\times10^{22}\exp\!\left[-\frac{3.85-3(0.8886)}{0.09479}\right]
\approx8.26\times10^{16}\ {\rm cm^{-3}} .
\end{equation}
In units of $10^{18}$ cm$^{-3}$, the positive charge is 3.164 from silicon donors and 0.006 from holes and antisites. The negative charge is 2.406 from electrons, 0.511 from silicon acceptors and 0.252 from vacancies. Both sums are 3.17.

The variance density is $S=6.756\times10^{18}$ cm$^{-3}$, so the slope is $-S/kT=-7.13\times10^{19}$ charges per cm$^3$ and eV. Vacancies supply 8\% of the negative charge, which is 4\% of all charge counted without sign, but 11\% of the variance, the effect of the factor $q^2$. The dilute, nondegenerate sum of $q^2$ times density exceeds $S$ by 1.2\%. Site exclusion accounts for less than 0.01\%, since $(\sum_sq_sc_s)^2/N\approx4\times10^{14}$ cm$^{-3}$; the rest is Fermi statistics.

Finite differences of $\rho$ at 201 Fermi levels from $-0.5$ to 1.5 eV agree with (\ref{eq:S}) to a relative $2\times10^{-6}$, and $\rho$ changes sign once. In a further test, 100 random defect sets with charges from $-3$ to $+3$ and $E_s$ between $-0.5$ and 3 eV gave no second root on this interval.

The covariance in (\ref{eq:response}) is nearly the donor density minus the acceptor density, so $d\mu/d\mu_{\rm Si}\approx(3.164-0.511)/6.756=0.39$. The electron density grows as the 0.38 power of silicon activity, more slowly than the square root because of compensation and, slightly, degeneracy. With $e^2/4\pi\varepsilon_0=1.44$ eV nm, (\ref{eq:lambda}) gives
\begin{equation}
\lambda=\left[\frac{12.9\times0.09479}{4\pi\times1.44\times6.756\times10^{-3}}\right]^{1/2}{\rm nm}\approx3.2\ {\rm nm}.
\end{equation}

If cooling freezes all defects, leaves every vacancy triply negative and every antisite neutral, and removes the holes, the cold layer has $2.40\times10^{18}$ electrons per cm$^3$.

\section{Neglected effects and the real layer}

For the electron density, one large uncertainty is the hot gap. With defect energies fixed relative to the valence edge, a gap smaller by 0.05 eV raises the hot electron density by 37\%, and one larger by 0.05 eV lowers it by 30\%. Nonparabolicity of the $\Gamma$ valley, with a rough coefficient of 0.6 eV$^{-1}$, adds 5\%. At this temperature $\Gamma$ holds only about a third of the electrons and L about half, so nonparabolicity of L and X, left out here, would add further. Lowering the L offset by 0.05 eV raises the density by 20\%. Lowering all vacancy energies by 0.2 eV reduces it by 15\%, and lowering them by 0.5 eV halves it.

Charges also attract their screening clouds. For closest approach $a$, the potential outside $r=a$ is $B\,e^{-(r-a)/\lambda}/r$, and continuity of the field gives $B=q/[4\pi\varepsilon(1+a/\lambda)]$. Inside, the potential is $q/(4\pi\varepsilon r)-C$; continuity at $a$ gives $C=q/[4\pi\varepsilon(\lambda+a)]$. Building up the charge from zero at fixed $\lambda$ lowers the energy by
\begin{equation}
\int_0^q\frac{q'\,dq'}{4\pi\varepsilon(\lambda+a)}=\frac{q^2}{8\pi\varepsilon(\lambda+a)} .
\end{equation}
With $a=0.4$ nm and the shift applied to carriers as well, self-consistency gives $\lambda=2.5$ nm. The shift is 0.019 eV for unit charge and 0.17 eV for charge three. Triply charged vacancies increase 4.5-fold, yet electrons increase by 10\%. The same shift applied to vacancies alone lowers the electron density by 12\%, and applied to all defects but not to carriers it lowers it by 6\%. The sign of the net change therefore comes from the shift given to the carriers. A shift of $1.8\,kT$ is too large for linear screening to be quantitative. For $\Gamma$ electrons the classical point-charge shift is also only a rough estimate, because their thermal length $\hbar/\sqrt{mkT}\approx3.5$ nm, with $m$ their mass, exceeds $\lambda$. The shifts depend on composition, so the theorem does not guarantee uniqueness; a scan of $\lambda$ from 0.6 to 20 nm found one solution.

The computed electron density follows from the rounded defect energies chosen here and is not a prediction for a particular layer. A real layer may also break the assumption of complete defect equilibrium. If vacancies fail to form while silicon still equilibrates, $0.252\times10^{18}$ cm$^{-3}$ of negative charge is missing and $S$ falls to about $6.00\times10^{18}$ cm$^{-3}$. To first order $\mu$ rises by $(0.252/6.00)kT\approx0.004$ eV, and the hot electron density by about 4\%. Silicon--vacancy pairs are omitted; they would need their own binding energy. When dilute and given a fixed energy, they act as one more independent defect of the kind treated in Lemma 1, so they can move the root but cannot create a second one. The main computed values are collected in the numerical output.

\section*{Computed values}
\begin{verbatim}
temperature 1100 K, kT 0.09479 eV, gap 1.00 eV
sites per sublattice 2.20e+22 cm^-3, permittivity 12.9
valley Gamma: offset 0.00 eV, DOS mass 0.067 m_e
valley L: offset 0.28 eV, DOS mass 0.56 m_e
valley X: offset 0.45 eV, DOS mass 0.85 m_e
hole DOS mass 0.53 m_e
Si_Ga +: E(mu=0) -0.05 eV, density 3.164e+18 cm^-3
V_Ga 0: E(mu=0) 2.80 eV, density 3.265e+09 cm^-3
V_Ga -: E(mu=0) 2.95 eV, density 7.904e+12 cm^-3
V_Ga 2-: E(mu=0) 3.30 eV, density 2.320e+15 cm^-3
V_Ga 3-: E(mu=0) 3.85 eV, density 8.259e+16 cm^-3
As_Ga 0: E(mu=0) 1.30 eV, density 2.434e+16 cm^-3
As_Ga +: E(mu=0) 0.75 eV, density 6.837e+14 cm^-3
As_Ga 2+: E(mu=0) 0.40 eV, density 2.329e+12 cm^-3
Si_As -: E(mu=0) 1.90 eV, density 5.112e+17 cm^-3
neutral Fermi level 0.88861 eV above valence edge
minimum of log partition function at 0.88861 eV
electrons 2.4064e+18, holes 5.769e+15 cm^-3
charge at root -0.1 eV: 8.054e+18 e/cm^3
charge at root +0.1 eV: -1.281e+19 e/cm^3
charge variance density 6.7564e+18 cm^-3
slope dQ/dmu -7.1277e+19 e/(cm^3 eV)
largest relative slope error in scan 1.6e-06
dilute variance relative excess 1.24e-02
vacancy negative charge 2.524e+17 e/cm^3
vacancy share of negative charge 0.0796
vacancy share of variance 0.1100
dmu/dmu_Si 0.3925; dln(n)/dln(Si activity) 0.3789
electrons after quench 2.3976e+18 cm^-3
screening length 3.163 nm; Poisson decay at it 0.3679
random defect sets scanned 100
negative-U to single-level slope ratio 4.000
quantum-model roots: atoms fixed 1, nuclei fixed 2
mean-field roots at J/kT=5: 1, at 7: 3
mean-field threshold J/kT 5.8284
Coulomb-corrected solutions found 1, length 2.504 nm
closest approach 0.4 nm; shift q=1 0.0192, q=3 0.1730 eV
Coulomb-corrected Fermi level 0.8784 eV, n 2.638e+18 cm^-3
Coulomb-corrected V_Ga 3- 3.712e+17 cm^-3
Coulomb-corrected electrons after quench 2.625e+18 cm^-3
nonparabolicity 0.6 1/eV: Fermi level 0.8859 eV, n 2.535e+18 cm^-3
n for gap -0.05 eV 3.303e+18, +0.05 eV 1.687e+18 cm^-3
\end{verbatim}
